# Peak internal efficiency of an emitter with defect, radiative and Auger recombination: verification in Python

```python
# Result under test: with loss rates A*n, B*n^2, C*n^3 (constant A, B, C and
# equal electron and hole density n), the internal quantum efficiency
#   eta(n) = B n^2 / (A n + B n^2 + C n^3)
# is largest at n = sqrt(A/C), with the value B / (B + 2 sqrt(A C)).
# A: defect coefficient (1/s), B: radiative (cm^3/s), C: Auger (cm^6/s).
# The program also sizes effects that the constant-coefficient model neglects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros, expit

A, B, C = 1e7, 2e-11, 1e-30
q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e


def rates(n, a=A, b=B, c=C):
    return a * n, b * n**2, c * n**3


def efficiency(n, a=A, b=B, c=C):
    parts = rates(n, a, b, c)
    return parts[1] / sum(parts)


def numerical_peak(a=A, b=B, c=C):
    found = minimize_scalar(lambda u: -efficiency(10**u, a, b, c),
                            bounds=(16, 21), method="bounded",
                            options={"xatol": 1e-10})
    return 10**found.x, -found.fun


# Peak formulas against direct numerical maximisation, for several cases
for a, b, c in [(A, B, C), (3e7, 5e-11, 4e-31), (2e6, 1e-11, 5e-30)]:
    n_num, eta_num = numerical_peak(a, b, c)
    assert abs(n_num / np.sqrt(a / c) - 1) < 1e-5
    assert abs(eta_num - b / (b + 2 * np.sqrt(a * c))) < 1e-10
n_peak = np.sqrt(A / C)
eta_peak = B / (B + 2 * np.sqrt(A * C))
assert abs(n_peak - 3.2e18) < 0.05e18 and abs(eta_peak - 0.76) < 0.005
n_num, eta_num = numerical_peak()
defect, radiative, auger = rates(n_num)
assert abs(defect / auger - 1) < 1e-4

# A common factor on all coefficients leaves the peak in place
n_scaled, eta_scaled = numerical_peak(3 * A, 3 * B, 3 * C)
assert abs(n_scaled / n_num - 1) < 1e-5 and abs(eta_scaled - eta_num) < 1e-10

# Shape of the curve in the reduced density x = n / n_peak
r = np.sqrt(A * C) / B
for x in (0.1, 0.5, 2.0, 10.0):
    assert abs(efficiency(x * n_peak) - 1 / (1 + r * (x + 1 / x))) < 1e-12

# Sensitivities against finite differences of the numerical maximum
step = 1e-3
slopes = []
for index in range(3):
    up, down = [A, B, C], [A, B, C]
    up[index] *= np.exp(step)
    down[index] *= np.exp(-step)
    slopes.append((numerical_peak(*up)[1] - numerical_peak(*down)[1])
                  / (2 * step))
spread = eta_peak * (1 - eta_peak)
assert np.allclose(slopes, [-spread / 2, spread, -spread / 2], atol=1e-6)


# Photon counting in the time-dependent rate equation (1e18 cm^-3, ns)
def photon_yield(generation):
    a, b, c = A * 1e-9, B * 1e9, C * 1e27
    g = generation * 1e-27

    def flow(t, y):
        n = y[0]
        return [g - a * n - b * n**2 - c * n**3, b * n**2]

    run = solve_ivp(flow, (0, 1000), [0, 0], t_eval=[500, 1000],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[0, -1] * 1e18, (run.y[1, 1] - run.y[1, 0]) / (500 * g)


total = sum(rates(n_peak))
n_steady, yield_peak = photon_yield(total)
yield_low = photon_yield(total / 3)[1]
yield_high = photon_yield(total * 3)[1]
assert abs(n_steady / n_peak - 1) < 1e-5
assert abs(yield_peak - eta_peak) < 1e-5
assert yield_low < yield_peak and yield_high < yield_peak

# Rough parameters of a blue nitride light-emitting diode, one well
T, T_hot = 300.0, 360.0
width_nm, mass_e, mass_h, eps_r, field0 = 3.0, 0.2, 1.8, 10.0, 1.5
width_cm, width_m = width_nm * 1e-7, width_nm * 1e-9
J_peak = q * width_cm * total  # A/cm^2


# Band filling: one electron and one hole subband, momentum conserved.
# Returns the radiative rate per squared sheet density, up to a constant.
def pair_rate(n, temp):
    sheet = n * 1e6 * width_m
    kT = kB * temp
    fill_e = sheet * np.pi * hbar**2 / (mass_e * m0 * kT)
    fill_h = sheet * np.pi * hbar**2 / (mass_h * m0 * kT)
    level_e, level_h = np.log(np.expm1(fill_e)), np.log(np.expm1(fill_h))
    part_e = mass_h / (mass_e + mass_h)
    integral = quad(lambda x: expit(level_e - part_e * x)
                    * expit(level_h - (1 - part_e) * x),
                    0, 80, epsabs=0, epsrel=1e-8, limit=200)[0]
    return kT * integral / sheet**2


dilute = pair_rate(1e13, T)
assert abs(pair_rate(1e13, T_hot) / dilute - T / T_hot) < 1e-4
filling = pair_rate(n_peak, T) / dilute
assert filling < 1

densities = np.geomspace(1e17, 2.5e19, 300)


def grid_peak(values):
    best = int(np.argmax(values))
    return densities[best], values[best]


n_fill, eta_fill = grid_peak(np.array(
    [efficiency(n, b=B * pair_rate(n, T) / dilute) for n in densities]))
n_hot, eta_hot = grid_peak(np.array(
    [efficiency(n, b=B * pair_rate(n, T_hot) / dilute) for n in densities]))
assert n_fill < n_peak and eta_fill < eta_peak and eta_hot < eta_fill

# Built-in field: lowest states between hard walls (energies in eV, nm)
points = 400
h = width_nm / (points + 1)
z = h * np.arange(1, points + 1)
kinetic = hbar**2 / (2 * m0 * q) * 1e18  # eV nm^2 for the free mass


def ground_state(mass, slope):
    t = kinetic / mass / h**2
    energy, state = eigh_tridiagonal(2 * t + slope * z,
                                     -t * np.ones(points - 1),
                                     select="i", select_range=(0, 0))
    return energy[0], state[:, 0]


def overlap_squared(field):  # field in MV/cm; 1 MV/cm = 0.1 V/nm
    electron = ground_state(mass_e, 0.1 * field)[1]
    hole = ground_state(mass_h, -0.1 * field)[1]
    return float(np.dot(electron, hole))**2


box = kinetic / mass_e * (np.pi / width_nm)**2
assert abs(ground_state(mass_e, 0.0)[0] / box - 1) < 1e-4
airy = -ai_zeros(1)[0][0] * (kinetic / mass_h * (0.1 * field0)**2)**(1 / 3)
# the far wall shifts the heavy hole's energy only slightly
assert abs(ground_state(mass_h, 0.1 * field0)[0] / airy - 1) < 1e-3


def screening_field(n):  # MV/cm, charges on opposite faces of the well
    return q * n * 1e6 * width_m / (const.epsilon_0 * eps_r) * 1e-8


overlap0 = overlap_squared(field0)


def overlap_gain(n):
    return overlap_squared(max(field0 - screening_field(n), 0.0)) / overlap0


gain = overlap_gain(n_peak)
n_screen, eta_screen = grid_peak(np.array(
    [efficiency(n, b=B * overlap_gain(n)) for n in densities]))
assert gain > 1 and n_screen > n_peak and eta_screen > eta_peak

# Residual donors: equal defect lifetimes, electron-electron-hole Auger only
donors = 1e17
holes = densities
electrons = densities + donors
light = B * electrons * holes
loss = (2 * A * electrons * holes / (electrons + holes)
        + C * electrons**2 * holes)
n_doped, eta_doped = grid_peak(light / (light + loss))
assert abs(eta_doped - eta_peak) < 0.01

# Barrier above the electron Fermi level for 1 % thermionic leakage
leak = 0.01 * J_peak * 1e4  # A/m^2
richardson = 4 * np.pi * mass_e * m0 * q * kB**2 / const.h**3
barrier_kT = np.log(richardson * T**2 / leak)
supply = quad(lambda x: np.log1p(np.exp(-x)), barrier_kT, barrier_kT + 60,
              epsabs=0, epsrel=1e-9)[0]
flux = q * mass_e * m0 * (kB * T)**2 / (2 * np.pi**2 * hbar**3) * supply
assert abs(flux / leak - 1) < 1e-5
barrier_eV = barrier_kT * kB * T / q

eta_double_C = numerical_peak(c=2 * C)
assert eta_double_C[1] < eta_peak

print(f"A = {A:.1e} 1/s, B = {B:.1e} cm^3/s, C = {C:.1e} cm^6/s")
print(f"peak density, formula: {n_peak:.4e} cm^-3")
print(f"peak density, numerical maximum: {n_num:.4e} cm^-3")
print(f"sqrt(A C): {np.sqrt(A * C):.4e} cm^3/s")
print(f"ratio r = sqrt(A C)/B: {r:.4f}")
print(f"peak efficiency, formula: {eta_peak:.4f}")
print(f"peak efficiency, numerical maximum: {eta_num:.4f}")
print(f"efficiency at 3.2e18 cm^-3: {efficiency(3.2e18):.4f}")
print(f"defect rate at peak: {rates(n_peak)[0]:.3e} cm^-3 s^-1")
print(f"radiative rate at peak: {rates(n_peak)[1]:.3e} cm^-3 s^-1")
print(f"Auger rate at peak: {rates(n_peak)[2]:.3e} cm^-3 s^-1")
print(f"total rate at peak: {total:.3e} cm^-3 s^-1")
for x in (0.1, 0.5, 2.0, 10.0):
    print(f"efficiency at {x:g} x peak density: {efficiency(x*n_peak):.4f}")
print(f"photon yield, rate equation, G = peak: {yield_peak:.4f}")
print(f"photon yield, G = peak/3: {yield_low:.4f}")
print(f"photon yield, G = 3 x peak: {yield_high:.4f}")
print(f"d eta/d ln A, ln B, ln C: {slopes[0]:.4f}, {slopes[1]:.4f}, "
      f"{slopes[2]:.4f}")
print(f"C doubled: peak {eta_double_C[1]:.4f} at {eta_double_C[0]:.3e} cm^-3")
print(f"well width: {width_nm:.1f} nm; temperature: {T:.0f} K")
print(f"masses: electron {mass_e}, hole {mass_h} (free electron masses)")
print(f"relative permittivity: {eps_r:.0f}; field: {field0:.1f} MV/cm")
print(f"current density at peak: {J_peak:.2f} A/cm^2")
print(f"sheet density at peak: {n_peak * width_cm:.3e} cm^-2")
print(f"band filling: B factor at peak density: {filling:.3f}")
print(f"band filling, {T:.0f} K: peak {eta_fill:.3f} at {n_fill:.2e} cm^-3")
print(f"band filling, {T_hot:.0f} K: peak {eta_hot:.3f} at {n_hot:.2e} cm^-3")
print(f"screening field at peak: {screening_field(n_peak):.3f} MV/cm")
print(f"squared overlap in unscreened field: {overlap0:.3f}")
print(f"screening: B factor at peak density: {gain:.3f}")
print(f"screening: peak {eta_screen:.3f} at {n_screen:.2e} cm^-3")
print(f"donors {donors:.0e} cm^-3: peak {eta_doped:.4f} "
      f"at hole density {n_doped:.2e} cm^-3")
print(f"barrier for 1 % leakage: {barrier_eV:.3f} eV")
print("verified")
```

Output:

```
A = 1.0e+07 1/s, B = 2.0e-11 cm^3/s, C = 1.0e-30 cm^6/s
peak density, formula: 3.1623e+18 cm^-3
peak density, numerical maximum: 3.1623e+18 cm^-3
sqrt(A C): 3.1623e-12 cm^3/s
ratio r = sqrt(A C)/B: 0.1581
peak efficiency, formula: 0.7597
peak efficiency, numerical maximum: 0.7597
efficiency at 3.2e18 cm^-3: 0.7597
defect rate at peak: 3.162e+25 cm^-3 s^-1
radiative rate at peak: 2.000e+26 cm^-3 s^-1
Auger rate at peak: 3.162e+25 cm^-3 s^-1
total rate at peak: 2.632e+26 cm^-3 s^-1
efficiency at 0.1 x peak density: 0.3851
efficiency at 0.5 x peak density: 0.7167
efficiency at 2 x peak density: 0.7167
efficiency at 10 x peak density: 0.3851
photon yield, rate equation, G = peak: 0.7597
photon yield, G = peak/3: 0.7306
photon yield, G = 3 x peak: 0.7342
d eta/d ln A, ln B, ln C: -0.0913, 0.1825, -0.0913
C doubled: peak 0.6910 at 2.236e+18 cm^-3
well width: 3.0 nm; temperature: 300 K
masses: electron 0.2, hole 1.8 (free electron masses)
relative permittivity: 10; field: 1.5 MV/cm
current density at peak: 12.65 A/cm^2
sheet density at peak: 9.487e+11 cm^-2
band filling: B factor at peak density: 0.969
band filling, 300 K: peak 0.754 at 3.05e+18 cm^-3
band filling, 360 K: peak 0.720 at 3.10e+18 cm^-3
screening field at peak: 0.172 MV/cm
squared overlap in unscreened field: 0.455
screening: B factor at peak density: 1.115
screening: peak 0.780 at 3.60e+18 cm^-3
donors 1e+17 cm^-3: peak 0.7583 at hole density 3.10e+18 cm^-3
barrier for 1 % leakage: 0.431 eV
verified
```
